**Equilibrium current along a magnetic field in a two-node Weyl lattice**

The program tests that a static field $B$ along $z$ drives no net bulk equilibrium current, although the nodes of chirality $\pm$ have different energies $\varepsilon_\pm$. The refuted claim is $j=e^2B(\varepsilon_--\varepsilon_+)/(4\pi^2\hbar^2)$, which is $1.94\times10^6$ A/cm² for an offset of 100 meV at 20.68 T. It asserts that the trace of the Fermi function times $dH/dk_z$ equals the finite-difference slope of the grand potential, and that its zone integral vanishes in a less symmetric model with a Zeeman term. In the main model at 300 K, the sum over all states on 64 momenta is about $3\times10^{-14}$ of the claim, which is at the level of rounding error. Integrated eigenvector velocities split the current of the chiral band, filled up to the chemical potential, at the two node momenta. The pieces between the Fermi points and the nodes give the claimed current, and the piece joining the nodes cancels it. The joining piece includes some empty states near the $-$ node, so the piece next to that node is integrated backwards to subtract them. The program also asserts that a common energy floor gives zero, and that a 10 meV difference in filling gives the nonzero current $e^2B(\mu_+-\mu_-)/h^2$, where $\mu_\pm$ are the filling levels of the two branches. In a film with open sides, single layers carry up to $6.3\times10^5$ A/cm², a surface current that exists even without the field, while the average is asserted to vanish within $10^{-5}$ of the claim.

## Check in Python

```python
# Result under test: in equilibrium a static field B along z drives no bulk
# current along z in a Weyl semimetal, even if its nodes differ in energy.
# The refuted claim is j = e^2 B (eps_minus - eps_plus) / (4 pi^2 hbar^2).
# Symbols: A_CELL lattice constant; T_XY, T_WILSON, T_Z hoppings; GAMMA sets the
# node energies; Q cells per flux quantum; MU chemical potential; kz is in units
# of 1/A_CELL; energies are in eV; electrons carry charge -e.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit

A_CELL = 1e-9
T_XY, T_WILSON, T_Z, GAMMA = 0.3, 0.3, 0.2, 0.05
MU, TEMP, Q = 0.01, 300.0, 200
KT = sc.k * TEMP / sc.e
FIELD = sc.h / (sc.e * A_CELL**2 * Q)
SX = np.array([[0.0, 1.0], [1.0, 0.0]])
SZ = np.diag([1.0, -1.0])
ONE = np.eye(2)
HOP_SIN = np.array([[0.0, -0.5], [0.5, 0.0]])  # sigma_y / (2i)


def lattice(kz, ky, sites, flux, open_edge=False, extra=0.0, zeeman=0.0):
    """Hamiltonian and its kz derivative for a row of sites along x (kx = 0)."""
    angle = ky + 2 * np.pi * flux * np.arange(sites)
    shift = np.eye(sites, k=1)
    if not open_edge:
        shift[-1, 0] += 1.0
    unit = np.eye(sites)
    mass = T_Z * np.cos(kz) + zeeman + T_WILSON * (2 - np.cos(angle))
    scalar = -GAMMA * np.sin(kz) + extra * np.sin(kz) * np.cos(angle)
    ham = (np.kron(np.diag(mass), SZ) + np.kron(np.diag(scalar), ONE)
           + np.kron(np.diag(T_XY * np.sin(angle)), SX))
    hop = T_XY * HOP_SIN - 0.5 * T_WILSON * SZ + 0.5 * extra * np.sin(kz) * ONE
    part = np.kron(shift, hop)
    ham = ham + part + part.T
    dscalar = -GAMMA * np.cos(kz) + extra * np.cos(kz) * np.cos(angle)
    dham = (np.kron(-T_Z * np.sin(kz) * unit, SZ)
            + np.kron(np.diag(dscalar), ONE))
    dpart = np.kron(shift, 0.5 * extra * np.cos(kz) * ONE)
    return ham, dham + dpart + dpart.T


def sea_slope(kz, ky, sites, flux, **options):
    """Energies and the sum of f * dE/dkz over all states at one kz."""
    ham, dham = lattice(kz, ky, sites, flux, **options)
    energy, vec = np.linalg.eigh(ham)
    slope = np.sum(vec * (dham @ vec), axis=0)
    return energy, np.sum(expit(-(energy - MU) / KT) * slope)


# Node energies without field, from the lattice Hamiltonian itself
K_PLUS, K_MINUS = np.pi / 2, 3 * np.pi / 2
node_plus = np.linalg.eigvalsh(lattice(K_PLUS, 0.0, 1, 0.0)[0])
node_minus = np.linalg.eigvalsh(lattice(K_MINUS, 0.0, 1, 0.0)[0])
assert np.ptp(node_plus) < 1e-12 and np.ptp(node_minus) < 1e-12
offset = node_minus[0] - node_plus[0]
claimed = sc.e**2 * FIELD * offset * sc.e / (4 * np.pi**2 * sc.hbar**2) / 1e4
per_tesla = claimed / FIELD
# Current density in A/cm2 for an occupied-state integral of dE/dkz in eV
UNIT = -sc.e**2 / (sc.h * Q * A_CELL**2) / 1e4

# The integrand is the derivative of the grand potential (less symmetric model)
low = dict(extra=0.04, zeeman=0.02)


def grand_potential(kz):
    energy = np.linalg.eigvalsh(lattice(kz, 0.3, 12, 1 / 12, **low)[0])
    return -KT * np.sum(np.logaddexp(0.0, -(energy - MU) / KT))


step = 1e-3
direct = sea_slope(1.0, 0.3, 12, 1 / 12, **low)[1]
numeric = (grand_potential(1 + step) - grand_potential(1 - step)) / (2 * step)
assert abs(direct) > 1e-3 and abs(direct - numeric) < 1e-5
mesh_low = 2 * np.pi * np.arange(160) / 160
low_sum = 2 * np.pi * np.mean(
    [sea_slope(k, 0.3, 12, 1 / 12, **low)[1] for k in mesh_low])
assert abs(low_sum) < 1e-8 * offset

# Equilibrium current of the full occupied sea in the main model
mesh = 2 * np.pi * np.arange(64) / 64
results = [sea_slope(k, 0.0, Q, 1 / Q) for k in mesh]
bands = np.array([r[0] for r in results])
slopes = np.array([r[1] for r in results])
ring = {n: UNIT * 2 * np.pi * np.mean(slopes[::64 // n]) for n in (16, 32, 64)}
assert abs(ring[64]) < 1e-8 * claimed
assert abs(ring[16]) > 100 * abs(ring[64])

# The chiral band: the one level that changes sign between kz = 0 and kz = pi
index = int(np.sum(bands[0] < 0))
assert int(np.sum(bands[32] < 0)) == index + 1
crossing = np.sum((bands.min(axis=0) < MU) & (bands.max(axis=0) > MU))
assert crossing == 1
upper_edge = bands[:, index + 1].min()
lower_edge = bands[:, index - 1].max()


def chiral(kz, ky=0.0):
    ham, dham = lattice(kz, ky, Q, 1 / Q)
    energy, vec = eigh(ham, subset_by_index=[index, index])
    return energy[0], vec[:, 0] @ dham @ vec[:, 0]


flatness = abs(chiral(K_PLUS)[0] - chiral(K_PLUS, np.pi / Q)[0])
assert flatness < 1e-6
formula_error = max(abs(chiral(k)[0] - (T_Z * np.cos(k) - GAMMA * np.sin(k)
                    + np.pi * T_WILSON / Q)) for k in (0.7, K_PLUS, 2.5, K_MINUS))
assert formula_error < 1e-3
slope_plus, slope_minus = chiral(K_PLUS)[1], chiral(K_MINUS)[1]
assert slope_plus < 0 < slope_minus


def crossing_point(level, side):
    low_k, high_k = (0.8, 2.7) if side == "plus" else (3.6, 5.4)
    return brentq(lambda k: chiral(k)[0] - level, low_k, high_k, xtol=1e-10)


def piece(start, end, order):
    """Signed chiral band current from start to end in kz, in A/cm2."""
    x, w = np.polynomial.legendre.leggauss(order)
    half = 0.5 * (end - start)
    points = start + half * (x + 1)
    return UNIT * half * sum(wi * chiral(k)[1] for wi, k in zip(w, points))


fermi_plus = crossing_point(MU, "plus")
fermi_minus = crossing_point(MU, "minus")
near_plus = piece(fermi_plus, K_PLUS, 8)
near_minus = piece(K_MINUS, fermi_minus, 8)
joining = piece(K_PLUS, K_MINUS, 20)
assert abs(near_plus + near_minus - claimed) < 1e-5 * claimed
assert abs(joining + claimed) < 1e-5 * claimed

# A common energy floor for both branches
FLOOR = -0.12
floor_plus = piece(fermi_plus, crossing_point(FLOOR, "plus"), 10)
floor_minus = piece(crossing_point(FLOOR, "minus"), fermi_minus, 10)
assert abs(floor_plus) > 0.1 * claimed
assert abs(floor_plus + floor_minus) < 1e-5 * claimed

# Unequal filling of the two branches: a nonequilibrium state
SPLIT = 0.010
driven = piece(crossing_point(MU + SPLIT / 2, "plus"),
               crossing_point(MU - SPLIT / 2, "minus"), 20)
driven_formula = sc.e**2 * FIELD * SPLIT * sc.e / sc.h**2 / 1e4
assert abs(driven - driven_formula) < 1e-4 * driven_formula

# Film with open sides in the same field: current of each layer
LAYERS, N_KY, N_KZ = 24, 40, 48
profile = np.zeros(LAYERS)
for ky in 2 * np.pi * np.arange(N_KY) / N_KY:
    pairs = [lattice(k, ky, LAYERS, 1 / Q, open_edge=True)
             for k in 2 * np.pi * np.arange(N_KZ) / N_KZ]
    hams = np.array([p[0] for p in pairs])
    dhams = np.array([p[1] for p in pairs])
    energy, vec = np.linalg.eigh(hams)
    weight = expit(-(energy - MU) / KT)[:, None, :]
    local = np.sum(weight * vec * (dhams @ vec), axis=(0, 2))
    profile += local.reshape(LAYERS, 2).sum(axis=1)
profile *= UNIT * Q * 2 * np.pi / (N_KY * N_KZ)
film_mean = profile.mean()
assert abs(film_mean) < 1e-5 * claimed

zeeman_energy = sc.physical_constants["Bohr magneton in eV/T"][0] * FIELD
speed = A_CELL * sc.e / sc.hbar
print(f"lattice constant: {A_CELL*1e9:.1f} nm")
print(f"in-plane hopping t: {T_XY:.2f} eV; t': {T_WILSON:.2f} eV")
print(f"hopping along field t_z: {T_Z:.2f} eV; gamma: {GAMMA:.2f} eV")
print(f"node speed in plane: {T_XY*speed:.2e} m/s")
print(f"node speed along field: {T_Z*speed:.2e} m/s")
print(f"cells per flux quantum q: {Q}")
print(f"magnetic field: {FIELD:.2f} T")
print(f"magnetic length: {np.sqrt(sc.hbar/(sc.e*FIELD))*1e9:.2f} nm")
print(f"chemical potential: {MU*1e3:.1f} meV")
print(f"temperature: {TEMP:.0f} K; thermal energy: {KT*1e3:.2f} meV")
print(f"energy of node with chirality +: {node_plus[0]*1e3:.1f} meV")
print(f"energy of node with chirality -: {node_minus[0]*1e3:.1f} meV")
print(f"node offset: {offset*1e3:.1f} meV")
print(f"claimed current density: {claimed:.4e} A/cm2")
print(f"claimed current density per tesla: {per_tesla:.4e} A/cm2/T")
print(f"trace of f dH/dkz at kz a = 1, small lattice: {direct:.6f} eV")
print(f"same from grand potential differences: {numeric:.6f} eV")
print(f"less symmetric model, zone integral: {low_sum:.1e} eV")
for n, value in ring.items():
    print(f"equilibrium current, ring of {n} cells: {value:.1e} A/cm2")
print(f"ratio to claim, 64 cells: {abs(ring[64])/claimed:.1e}")
print(f"levels crossing the chemical potential: {crossing}")
print(f"next level above, minimum on kz mesh: {upper_edge*1e3:.1f} meV")
print(f"next level below, maximum on kz mesh: {lower_edge*1e3:.1f} meV")
print(f"chiral band at + node momentum: {chiral(K_PLUS)[0]*1e3:.2f} meV")
print(f"chiral band at - node momentum: {chiral(K_MINUS)[0]*1e3:.2f} meV")
print(f"largest error of chiral band formula: {formula_error*1e3:.3f} meV")
print(f"chiral band slope at + node: {slope_plus:.4f} eV")
print(f"chiral band slope at - node: {slope_minus:.4f} eV")
print(f"Fermi point near + node, kz a: {fermi_plus:.4f}")
print(f"Fermi point near - node, kz a: {fermi_minus:.4f}")
print(f"piece next to + node: {near_plus:.4e} A/cm2")
print(f"piece next to - node: {near_minus:.4e} A/cm2")
print(f"sum of the two node pieces: {near_plus+near_minus:.4e} A/cm2")
print(f"piece joining the nodes: {joining:.4e} A/cm2")
print(f"common energy floor: {FLOOR*1e3:.0f} meV")
print(f"+ branch above common floor: {floor_plus:.4e} A/cm2")
print(f"- branch above common floor: {floor_minus:.4e} A/cm2")
print(f"filling difference, driven state: {SPLIT*1e3:.1f} meV")
print(f"driven current from the lattice: {driven:.4e} A/cm2")
print(f"driven current from the formula: {driven_formula:.4e} A/cm2")
print(f"film thickness: {LAYERS*A_CELL*1e9:.0f} nm")
print(f"largest layer current in film: {np.abs(profile).max():.1e} A/cm2")
print(f"outermost layer current in film: {profile[0]:.1e} A/cm2")
print(f"mean current of film: {film_mean:.1e} A/cm2")
print(f"Zeeman energy for g = 2, per spin: {zeeman_energy*1e3:.2f} meV")
print("checks complete")
```

Printed output:

```
lattice constant: 1.0 nm
in-plane hopping t: 0.30 eV; t': 0.30 eV
hopping along field t_z: 0.20 eV; gamma: 0.05 eV
node speed in plane: 4.56e+05 m/s
node speed along field: 3.04e+05 m/s
cells per flux quantum q: 200
magnetic field: 20.68 T
magnetic length: 5.64 nm
chemical potential: 10.0 meV
temperature: 300 K; thermal energy: 25.85 meV
energy of node with chirality +: -50.0 meV
energy of node with chirality -: 50.0 meV
node offset: 100.0 meV
claimed current density: 1.9370e+06 A/cm2
claimed current density per tesla: 9.3674e+04 A/cm2/T
trace of f dH/dkz at kz a = 1, small lattice: 1.485016 eV
same from grand potential differences: 1.485016 eV
less symmetric model, zone integral: 0.0e+00 eV
equilibrium current, ring of 16 cells: -1.6e+04 A/cm2
equilibrium current, ring of 32 cells: 4.0e+01 A/cm2
equilibrium current, ring of 64 cells: -5.4e-08 A/cm2
ratio to claim, 64 cells: 2.8e-14
levels crossing the chemical potential: 1
next level above, minimum on kz mesh: 29.9 meV
next level below, maximum on kz mesh: -20.5 meV
chiral band at + node momentum: -45.31 meV
chiral band at - node momentum: 54.69 meV
largest error of chiral band formula: 0.018 meV
chiral band slope at + node: -0.2000 eV
chiral band slope at - node: 0.2000 eV
Fermi point near + node, kz a: 1.3001
Fermi point near - node, kz a: 4.4932
piece next to + node: 1.0713e+06 A/cm2
piece next to - node: 8.6574e+05 A/cm2
sum of the two node pieces: 1.9370e+06 A/cm2
piece joining the nodes: -1.9370e+06 A/cm2
common energy floor: -120 meV
+ branch above common floor: 2.5181e+06 A/cm2
- branch above common floor: -2.5181e+06 A/cm2
filling difference, driven state: 10.0 meV
driven current from the lattice: 1.9370e+05 A/cm2
driven current from the formula: 1.9370e+05 A/cm2
film thickness: 24 nm
largest layer current in film: 6.3e+05 A/cm2
outermost layer current in film: -6.3e+05 A/cm2
mean current of film: -3.0e-02 A/cm2
Zeeman energy for g = 2, per spin: 1.20 meV
checks complete
```
